# Percolation Exponent of Nearest-Neighbour Hopping Among Random Trap Sites: verification in Python

```python
"""
Result under test: random sites of density N, joined by conductances
g0*exp(-2 r/a), have ln(sigma) ~ -2 r_c/a = -1.73/(a N^(1/3)), where r_c is
the percolation radius set by a mean bond number (4 pi/3) N r_c^3 = 2.7.
a = decay length of the wave function exp(-r/a); r = distance of two sites.
Reduced lengths are in units of N^(-1/3); x = 1/(a N^(1/3)).
The example is a silicon-nitride charge-trap layer with rough typical values.
"""
import numpy as np
from math import gamma
from scipy import constants as const
from scipy.linalg import cho_factor, cho_solve
from scipy.optimize import minimize_scalar
from scipy.spatial import cKDTree

rng = np.random.default_rng(20)
BOND_NUMBER = 2.7
r_crit = (3 * BOND_NUMBER / (4 * np.pi)) ** (1 / 3)
coefficient = 2 * r_crit


def near_pairs(points, box, cutoff):
    """Pairs closer than cutoff: indices, displacement, length, cell shift."""
    pairs = cKDTree(points, boxsize=box).query_pairs(
        cutoff, output_type="ndarray")
    first, second = pairs[:, 0], pairs[:, 1]
    step = points[second] - points[first]
    shift = -np.rint(step / box)
    step = step + shift * box
    return first, second, step, np.linalg.norm(step, axis=1), shift


def wrapping_radius(points, box, cutoff):
    """Bond length at which a cluster first closes on itself round the box."""
    first, second, _, length, shift = near_pairs(points, box, cutoff)
    order = np.argsort(length)
    # three small integers packed in one, so that shifts add as integers
    code = (shift @ np.array([1, 1000, 1000000])).astype(int)
    parent = list(range(len(points)))
    offset = [0] * len(points)   # cell of a site minus cell of its parent

    def find(site):
        path = []
        while parent[site] != site:
            path.append(site)
            site = parent[site]
        for member in reversed(path):
            offset[member] += offset[parent[member]]
            parent[member] = site
        return site

    for i, j, s, r in zip(first[order].tolist(), second[order].tolist(),
                          code[order].tolist(), length[order].tolist()):
        root_i, root_j = find(i), find(j)
        if root_i == root_j:
            if offset[j] - offset[i] != s:
                return r
        else:
            parent[root_j] = root_i
            offset[root_j] = s - offset[j] + offset[i]
    raise RuntimeError("no wrapping cluster below the cutoff")


def bulk_threshold(count, samples):
    box = np.full(3, count ** (1 / 3))
    return np.median([wrapping_radius(rng.random((count, 3)) * box, box, 1.1)
                      for _ in range(samples)])


def slab_threshold(count, thickness, samples):
    side = np.sqrt(count / thickness)
    cutoff = 1.6
    box = np.array([side, side, thickness + 2 * cutoff])  # gap: no wrap in z
    size = np.array([side, side, thickness])
    return np.median([wrapping_radius(rng.random((count, 3)) * size, box,
                                      cutoff) for _ in range(samples)])


# --- percolation threshold from random sites
r_small = bulk_threshold(1000, 300)
r_large = bulk_threshold(8000, 100)
bonds_small = 4 * np.pi / 3 * r_small ** 3
bonds_large = 4 * np.pi / 3 * r_large ** 3
# tolerances: sampling noise and finite boxes, a few percent in bond number
assert abs(bonds_large - BOND_NUMBER) < 0.1
assert abs(bonds_large - bonds_small) < 0.15
assert abs(2 * r_large - coefficient) < 0.03

# --- geometry at the critical radius, sampled directly
count = 8000
box = np.full(3, count ** (1 / 3))
points = rng.random((count, 3)) * box
tree = cKDTree(points, boxsize=box)
sampled_bonds = 2 * len(tree.query_pairs(r_crit)) / count
probe_distance = tree.query(rng.random((40000, 3)) * box)[0]
sampled_fraction = np.mean(probe_distance < r_crit / 2)
covered_fraction = 1 - np.exp(-BOND_NUMBER / 8)
sampled_nearest = tree.query(points, k=2)[0][:, 1].mean()
nearest = gamma(4 / 3) * (4 * np.pi / 3) ** (-1 / 3)
assert abs(sampled_bonds - BOND_NUMBER) < 0.12
assert abs(sampled_fraction - covered_fraction) < 0.015
assert abs(sampled_nearest - nearest) < 0.01


# --- Kirchhoff's equations for the whole random network
def network(points, box, x):
    """Mean ln(sigma/(g0 N^(1/3))) and power share of bonds near r_crit."""
    n = len(points)
    i, j, step, length, _ = near_pairs(points, box, 1.6)
    # conductance relative to the critical bond; very strong bonds are capped,
    # since they act as shorts anyway, to keep the matrix well conditioned
    g = np.exp(np.minimum(-2 * x * (length - r_crit), 12.0))
    matrix = np.zeros((n, n))
    matrix[i, j] = -g
    matrix[j, i] = -g
    matrix[np.arange(n), np.arange(n)] = -matrix.sum(axis=1)
    source = np.zeros((n, 3))
    np.add.at(source, j, -g[:, None] * step)
    np.add.at(source, i, g[:, None] * step)
    potential = np.zeros((n, 3))
    potential[1:] = cho_solve(cho_factor(matrix[1:, 1:]), source[1:])
    power = g[:, None] * (potential[j] - potential[i] + step) ** 2
    near = np.abs(length / r_crit - 1) < 0.2
    log_sigma = np.log(power.sum(axis=0) / n).mean() - 2 * x * r_crit
    return log_sigma, power[near].sum() / power.sum()


x_values = np.array([8.0, 12.0, 16.0])
net_sites, net_samples = 1200, 14
net_box = np.full(3, net_sites ** (1 / 3))
net_data = []
for _ in range(net_samples):
    sites = rng.random((net_sites, 3)) * net_box
    net_data.append([network(sites, net_box, x) for x in x_values])
net_data = np.array(net_data)
log_sigma = net_data[:, :, 0].mean(axis=0)
power_share = net_data[:, -1, 1].mean()
slopes = -np.diff(log_sigma) / np.diff(x_values)
sample_slopes = -(net_data[:, 2, 0] - net_data[:, 1, 0]) / 4.0
slope_error = -1 * sample_slopes.std(ddof=1) / np.sqrt(net_samples) * -1
log_prefactor = log_sigma + coefficient * x_values
# tolerance: a power-law prefactor adds a term of order 1/x to the slope
assert abs(slopes[-1] - coefficient) < 0.2
assert abs(slopes[-1] - coefficient) < abs(slopes[-1] - 2 * nearest)
assert power_share > 0.7

# --- example: silicon-nitride trap layer, rough typical values
density_cm3 = 1e19
depth_eV = 1.5
mass_ratio = 0.5
temperature = 300.0
attempt_rate = 1e13
spread_eV, lattice_eV = 0.1, 0.2
eps_static, eps_fast = 7.0, 4.0
layer_nm = 6.0
field_MV_cm = 1.0

e = const.e
kT = const.k * temperature / e
mass = mass_ratio * const.m_e
a_nm = const.hbar / np.sqrt(2 * mass * depth_eV * e) * 1e9
# the tail exp(-r/a) must have energy -depth in the Schroedinger equation
h = 0.01 * a_nm
tail = np.exp(-np.array([1 - h / a_nm, 1.0, 1 + h / a_nm]))
curvature = (tail[0] - 2 * tail[1] + tail[2]) / (h * 1e-9) ** 2 / tail[1]
assert abs(const.hbar ** 2 * curvature / (2 * mass * e) / depth_eV - 1) < 1e-4

spacing_nm = (density_cm3 * 1e-21) ** (-1 / 3)
x_example = spacing_nm / a_nm
exponent = coefficient * x_example
rc_nm = r_crit * spacing_nm
hop_time = np.exp(exponent) / attempt_rate
exponent_dense = exponent / 10 ** (1 / 3)
gain = np.exp(exponent - exponent_dense)

# --- sizes of neglected effects
activation = (spread_eV + lattice_eV) / kT
hop_time_active = hop_time * np.exp(activation)
coulomb_eV = e / (4 * np.pi * const.epsilon_0 * eps_static
                  * spacing_nm * 1e-9)
ohmic_field = kT / (rc_nm * 1e-9) * 1e-8      # V/m to MV/cm
field = field_MV_cm * 1e8
coulomb = e / (4 * np.pi * const.epsilon_0 * eps_fast) * 1e9   # eV nm
top = minimize_scalar(lambda r: coulomb / r + field * 1e-9 * r,
                      bounds=(0.05, 50), method="bounded",
                      options={"xatol": 1e-8})
lowering = top.fun
assert abs(lowering - np.sqrt(e * field / (np.pi * const.epsilon_0
                                           * eps_fast))) < 1e-6
emission_zero = depth_eV / kT
emission_field = (depth_eV - lowering) / kT
crossover_K = (depth_eV - spread_eV - lattice_eV) * e / (const.k * exponent)
a_error_shift = exponent - exponent / 1.1

thickness = layer_nm / spacing_nm
slab_small = slab_threshold(1000, thickness, 150)
slab_large = slab_threshold(4000, thickness, 100)
exponent_slab = 2 * slab_large * x_example
assert abs(slab_large / slab_small - 1) < 0.05
assert slab_large > r_large

print("PERCOLATION (lengths in N^(-1/3))")
print(f"critical bond number used: {BOND_NUMBER}")
print(f"critical radius r_c: {r_crit:.4f}")
print(f"coefficient 2 r_c: {coefficient:.4f}")
print(f"simulated bond number, 1000 sites: {bonds_small:.3f}")
print(f"simulated bond number, 8000 sites: {bonds_large:.3f}")
print(f"simulated 2 r_c, 8000 sites: {2 * r_large:.4f}")
print(f"bonds per site counted at r_c: {sampled_bonds:.3f}")
print(f"covered volume fraction, formula: {covered_fraction:.4f}")
print(f"covered volume fraction, sampled: {sampled_fraction:.4f}")
print(f"mean nearest distance, formula: {nearest:.4f}")
print(f"mean nearest distance, sampled: {sampled_nearest:.4f}")
print(f"coefficient from nearest distance: {2 * nearest:.4f}")
print("RESISTOR NETWORK, x = 1/(a N^(1/3))")
print(f"sites per sample, samples: {net_sites}, {net_samples}")
for x, value, pre in zip(x_values, log_sigma, log_prefactor):
    print(f"x = {x:.0f}: ln sigma = {value:.3f}, plus 2 r_c x = {pre:.3f}")
print(f"-slope of ln sigma, x 8 to 12: {slopes[0]:.3f}")
print(f"-slope of ln sigma, x 12 to 16: {slopes[1]:.3f}")
print(f"standard error of the last slope: {slope_error:.3f}")
print(f"power in bonds within 20% of r_c, x = 16: {power_share:.3f}")
print("EXAMPLE: nitride trap layer, rough typical inputs")
print(f"trap density: {density_cm3:.1e} cm^-3")
print(f"trap depth: {depth_eV} eV; mass: {mass_ratio} m_e")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"attempt rate: {attempt_rate:.0e} s^-1")
print(f"decay length a: {a_nm:.4f} nm")
print(f"site spacing N^(-1/3): {spacing_nm:.3f} nm")
print(f"a N^(1/3): {1 / x_example:.5f}; x: {x_example:.2f}")
print(f"critical hop r_c: {rc_nm:.3f} nm")
print(f"exponent 2 r_c/a: {exponent:.2f}")
print(f"factor exp(-2 r_c/a): {np.exp(-exponent):.2e}")
print(f"critical hop time, no activation: {hop_time:.2e} s")
print(f"exponent at tenfold density: {exponent_dense:.2f}")
print(f"gain of exponential factor: {gain:.2e}")
print("NEGLECTED EFFECTS")
print(f"level spread, lattice barrier: {spread_eV}, {lattice_eV} eV")
print(f"their sum over kT: {activation:.2f}")
print(f"hop time with largest activation: {hop_time_active:.2e} s")
print(f"permittivity, static and fast: {eps_static}, {eps_fast}")
print(f"Coulomb energy at spacing: {coulomb_eV:.4f} eV")
print(f"field with e F r_c = kT: {ohmic_field:.4f} MV/cm")
print(f"emission exponent, zero field: {emission_zero:.2f}")
print(f"barrier lowering at {field_MV_cm} MV/cm: {lowering:.3f} eV")
print(f"emission exponent at that field: {emission_field:.2f}")
print(f"hopping exponent with largest activation: {exponent + activation:.2f}")
print(f"equal exponents at zero field, largest activation: {crossover_K:.0f} K")
print(f"exponent drop if a is 10% larger: {a_error_shift:.2f}")
print(f"layer: {layer_nm} nm = {thickness:.3f} spacings")
print(f"slab r_c, 1000 sites: {slab_small * spacing_nm:.3f} nm")
print(f"slab r_c, 4000 sites: {slab_large * spacing_nm:.3f} nm")
print(f"slab exponent along the layer: {exponent_slab:.2f}")
print("every check passed")
```

Output:

```
PERCOLATION (lengths in N^(-1/3))
critical bond number used: 2.7
critical radius r_c: 0.8638
coefficient 2 r_c: 1.7276
simulated bond number, 1000 sites: 2.745
simulated bond number, 8000 sites: 2.755
simulated 2 r_c, 8000 sites: 1.7392
bonds per site counted at r_c: 2.709
covered volume fraction, formula: 0.2864
covered volume fraction, sampled: 0.2835
mean nearest distance, formula: 0.5540
mean nearest distance, sampled: 0.5502
coefficient from nearest distance: 1.1079
RESISTOR NETWORK, x = 1/(a N^(1/3))
sites per sample, samples: 1200, 14
x = 8: ln sigma = -15.683, plus 2 r_c x = -1.862
x = 12: ln sigma = -23.000, plus 2 r_c x = -2.268
x = 16: ln sigma = -30.199, plus 2 r_c x = -2.557
-slope of ln sigma, x 8 to 12: 1.829
-slope of ln sigma, x 12 to 16: 1.800
standard error of the last slope: 0.008
power in bonds within 20% of r_c, x = 16: 0.976
EXAMPLE: nitride trap layer, rough typical inputs
trap density: 1.0e+19 cm^-3
trap depth: 1.5 eV; mass: 0.5 m_e
temperature: 300 K; kT: 0.02585 eV
attempt rate: 1e+13 s^-1
decay length a: 0.2254 nm
site spacing N^(-1/3): 4.642 nm
a N^(1/3): 0.04856; x: 20.59
critical hop r_c: 4.010 nm
exponent 2 r_c/a: 35.58
factor exp(-2 r_c/a): 3.53e-16
critical hop time, no activation: 2.83e+02 s
exponent at tenfold density: 16.51
gain of exponential factor: 1.90e+08
NEGLECTED EFFECTS
level spread, lattice barrier: 0.1, 0.2 eV
their sum over kT: 11.60
hop time with largest activation: 3.10e+07 s
permittivity, static and fast: 7.0, 4.0
Coulomb energy at spacing: 0.0443 eV
field with e F r_c = kT: 0.0645 MV/cm
emission exponent, zero field: 58.02
barrier lowering at 1.0 MV/cm: 0.379 eV
emission exponent at that field: 43.34
hopping exponent with largest activation: 47.18
equal exponents at zero field, largest activation: 391 K
exponent drop if a is 10% larger: 3.23
layer: 6.0 nm = 1.293 spacings
slab r_c, 1000 sites: 5.298 nm
slab r_c, 4000 sites: 5.344 nm
slab exponent along the layer: 47.42
every check passed
```
